# The logarithmic density-of-states singularity at a two-dimensional band saddle, part 2

In a two-dimensional crystal the density of states $g(E)$ diverges at the energy $E_s$ of a saddle of the band $E(\mathbf k)$. We ask what is seen instead at finite resolution, lifetime or temperature, and then treat the saddles of graphene.

We write $\varepsilon=E-E_s$, and $H$ is the Hessian, the matrix of second derivatives $\partial^2E/\partial k_i\partial k_j$ at the saddle. The theorem of the first half concerns a band that is smooth near the contour $E=E_s$ and whose gradient vanishes on this contour only at saddles with $\det H<0$. It gives

$$g(E)=C\ln\frac{\Lambda}{|\varepsilon|}+r(\varepsilon),\qquad r(\varepsilon)\to0\ \text{ as }\ \varepsilon\to0,\tag{5}$$

with the same $C$ and $\Lambda$ on both sides. Each saddle contributes $1/(2\pi^2\sqrt{|\det H|})$ to the prefactor, per area and per spin, and $C$ is the sum over all saddles at $E_s$ and over both spins. Below, $g$ and $C$ are counted per unit cell, which multiplies both by the cell area $A_c$.

The eigenvalues of $H$ are $\hbar^2/m_1$ and $-\hbar^2/m_2$, with both masses positive, so $\sqrt{|\det H|}=\hbar^2/\sqrt{m_1m_2}$. The opening example was the saddle $\varepsilon=\gamma k_xk_y$ with $\gamma>0$, for which $\det H=-\gamma^2$.

The closing table also lists three checks from the first half:

- the disc $|\mathbf k|<1$ with $\varepsilon=\frac12(1.7k_x^2-0.6k_y^2)$;
- the upper saddle of the skew band $E=-2\cos x-1.4\cos y+0.6\sin(x+y)$, where $x$ and $y$ are dimensionless phases;
- the degenerate saddle $\varepsilon=k_x^2-k_y^4$, where $\det H=0$ and the density of states grows as $\varepsilon^{-1/4}$ for $\varepsilon>0$.

In the first two, "slope" means the rise of the density of states per unit of $\ln(1/|\varepsilon|)$.

We begin with what replaces the infinity at the saddle energy.

**Proposition.** At the saddle energy, to leading order in a small width:

- a bin of width $w$ centred on $E_s$ has the mean density $C[\ln(2\Lambda/w)+1]$;
- a Lorentzian broadening of half-width $\Gamma$, the same for all states, gives $C\ln(\Lambda/\Gamma)$;
- thermal averaging with the Fermi level at $E_s$ gives $C[\ln(\Lambda/k_BT)-c]$, where $c$ is the pure number defined in (7).

*Proof.* For the bin, the two halves are equal and $\int\ln\varepsilon\,d\varepsilon=\varepsilon\ln\varepsilon-\varepsilon$. Thus

$$\frac2w\int_0^{w/2}\ln\frac\Lambda\varepsilon\,d\varepsilon=\ln\Lambda-\ln\frac w2+1=\ln\frac{2\Lambda}{w}+1 .$$

The number of states in the bin is $w$ times $C$ times this, and it vanishes as $w\to0$. The singularity is infinitely high but holds no finite number of states.

For the Lorentzian we need the average of $\ln|x|$ with the weight $(\Gamma/\pi)/[(x-\varepsilon)^2+\Gamma^2]$. On the real axis $\ln|x|$ is the real part of $\ln z$, which is analytic in the upper half plane. We close the contour there. The large arc contributes nothing, because the weight falls as $1/|z|^2$ while $\ln z$ grows slowly. A small arc around $z=0$ also contributes nothing, since $|z|\ln|z|\to0$. The enclosed pole is at $z=\varepsilon+i\Gamma$, where the weight has the residue $(\Gamma/\pi)/(2i\Gamma)=1/(2\pi i)$. The integral is therefore $\ln(\varepsilon+i\Gamma)$, and its real part is

$$\langle\ln|x|\rangle=\ln\sqrt{\varepsilon^2+\Gamma^2}.\tag{6}$$

Broadening replaces $|\varepsilon|$ by $\sqrt{\varepsilon^2+\Gamma^2}$, and at $\varepsilon=0$ this is $\Gamma$. For $\varepsilon=0.3$ and $\Gamma=0.1$, quadrature of the left side and the formula on the right both give $-1.15129$.

For the thermal average, let $f$ be the Fermi function. The electron density is $n=\int g f\,dE$, so its response to the Fermi level $\mu$ is $\partial n/\partial\mu=\int g\,(-\partial f/\partial E)\,dE$ when the band itself stays fixed. With $\mu=E_s$ and $x=\varepsilon/k_BT$ the weight is $1/[4\cosh^2(x/2)]$ per unit $x$. Since $\ln|\varepsilon|=\ln k_BT+\ln|x|$, the average of $\ln|\varepsilon|$ is $\ln k_BT+c$ with

$$c=\int_{-\infty}^{\infty}\frac{\ln|x|}{4\cosh^2(x/2)}\,dx=-0.1256,\tag{7}$$

evaluated by quadrature.

In all three cases the remainder $r$ drops out in the limit. Near the saddle it is small. Far from it, the weight is zero for the bin, of order $\Gamma$ for the Lorentzian, and exponentially small for the thermal factor. $\square$

### The saddles of graphene

In the nearest-neighbour model of graphene's $\pi$ electrons, each atom carries one orbital, neighbours are coupled by $-t$, and orbitals on different atoms are taken as orthogonal. The cell holds two atoms. With lattice vectors $\mathbf a_1,\mathbf a_2$ at $60^\circ$ and phases $\theta_i=\mathbf k\cdot\mathbf a_i$, the coupling between the two sublattices is $-tf$, where $f=1+e^{-i\theta_1}+e^{-i\theta_2}$. The $2\times2$ matrix has zeros on its diagonal, so its eigenvalues are $\pm t|f|$. Multiplying out $|f|^2$ gives

$$E=\pm t\sqrt F,\qquad F=3+2\cos\theta_1+2\cos\theta_2+2\cos(\theta_1-\theta_2).$$

We follow the upper band, called $\pi^*$. Energies are counted from the point where the bands touch, the Dirac point. Let $\beta=\theta_2/2$ and $\alpha=\theta_1-\theta_2/2$. Then $\cos\theta_1+\cos(\theta_1-\theta_2)=2\cos\alpha\cos\beta$ and $2\cos\theta_2=4\cos^2\beta-2$, so

$$F-1=4\cos\beta\,(\cos\beta+\cos\alpha)=8\cos\frac{\theta_1}2\cos\frac{\theta_2}2\cos\frac{\theta_1-\theta_2}2 .\tag{8}$$

The last step uses $\cos\beta+\cos\alpha=2\cos\frac{\alpha+\beta}2\cos\frac{\alpha-\beta}2$. The contour $E=t$, where $F=1$, thus consists of three sets of straight lines. Where one factor vanishes, the gradient is nonzero. Where two vanish together, it is zero. This happens at the three M points, with $(\theta_1,\theta_2)=(\pi,\pi)$, $(\pi,0)$ and $(0,\pi)$.

Near $(\pi,\pi)$ put $\theta_i=\pi+\delta_i$. The first two cosines become $-\delta_1/2$ and $-\delta_2/2$, and the third becomes 1. Hence $F-1\approx2\delta_1\delta_2$. Since $\sqrt F\approx1+(F-1)/2$,

$$E-t\approx t\,\delta_1\delta_2 .$$

This is the product form of the opening example. In the phases its Hessian has determinant $-t^2$. Passing to $\mathbf k$ multiplies the determinant by the square of the cell area, so $\sqrt{|\det H|}=tA_c$. The other two M points follow by the symmetry of the lattice. With three saddles and two spins, per cell,

$$C=\frac{3\cdot2\,A_c}{2\pi^2\,tA_c}=\frac{3}{\pi^2t}.\tag{9}$$

### The energy $\Lambda$ for this band

Here $\Lambda$ can be found in closed form. Let $\eta=F-1$ be small and positive, and let $D(\eta)$ be the fraction of the zone per unit $\eta$. At fixed $\beta$, (8) has the form $\eta=4\cos^2\beta+4\cos\beta\cos\alpha$. The average of $\delta(\eta-a-b\cos\alpha)$ over $\alpha$ is $1/(\pi\sqrt{b^2-(\eta-a)^2})$, because two roots with slope $|b\sin\alpha|$ are divided by the range $2\pi$. Averaging over $\beta$ as well gives

$$D=\frac{2}{\pi^2}\int_0^{\pi/2}\frac{d\beta}{\sqrt{16\cos^2\beta-(\eta-4\cos^2\beta)^2}},$$

taken where the root is real. For $\eta=0$ the integrand is $1/(4\sin\beta\cos\beta)$, which diverges at both ends. We cut at $\beta=b_0$ and at $\beta=\pi/2-b_1$, both small but much larger than $\sqrt\eta$.

- The middle part has the antiderivative $\frac14\ln\tan\beta$ and gives $\frac14(-\ln b_0-\ln b_1)$.
- Near $\beta=0$ the expression under the root is $8(2\beta^2+\eta)$. The integral is $\frac14\,\mathrm{arsinh}(b_0\sqrt{2/\eta})\approx\frac14\ln(2b_0\sqrt{2/\eta})$.
- Near $\pi/2$, with $\beta=\pi/2-\beta'$, it is $16\beta'^2-\eta^2$. The integral is $\frac14\,\mathrm{arcosh}(4b_1/\eta)\approx\frac14\ln(8b_1/\eta)$.

The cuts cancel in the sum, which is $\frac14\ln(16\sqrt2\,\eta^{-3/2})=\frac38\ln(8/\eta)$, since $16\sqrt2=8^{3/2}$. Therefore $D=\frac{3}{4\pi^2}\ln(8/\eta)$. With $\eta\approx2\varepsilon/t$ and two spins,

$$g=2\cdot\frac2t\,D=\frac{3}{\pi^2t}\ln\frac{4t}{\varepsilon}.$$

This confirms (9) by a second route and gives $\Lambda=4t$. By the theorem the same value holds below the saddle.

### Numbers

We take the rough typical values $t=2.7$ eV and $a=0.246$ nm, so $A_c=\sqrt3a^2/2=0.05241$ nm². The saddle lies at 2.7 eV. Diagonalizing the Bloch matrix near M gives the curvatures $0.2451$ and $-0.0817$ eV nm². The magnitude of their product has the square root $0.1415$ eV nm², equal to $tA_c$. With both masses counted as positive, as in the first half, $m_1=0.311$ and $m_2=0.933$ electron masses. The program prints the second with the sign of its curvature. From (9),

$$C=\frac{3}{9.870\times2.7}=0.1126\ \text{states/(eV cell)},$$

or $2.15\times10^{14}$ eV⁻¹cm⁻². Counting the states of the model in two narrow bins at the saddle gives the same $C$ and $\Lambda=10.80$ eV, which is $4.00\,t$.

At $\varepsilon=0.03$ eV the logarithm gives $0.1126\ln(10.80/0.03)=0.663$ states/(eV cell). The counted densities are 0.667 above and 0.659 below the saddle. At 0.3 eV it gives 0.403, against 0.428 above and 0.377 below. The error relative to the counted value has grown from 0.6% to 6–7%. How far from the peak the logarithm can be used therefore depends on the accuracy required.

A central bin of 0.1 eV should hold the mean density $0.1126\,(\ln216+1)=0.718$, and counting gives 0.718. A rough lifetime half-width of 0.1 eV gives $0.1126\ln108=0.527$, against 0.528 from a direct sum over both bands, in which the tail of the lower band contributes about 0.002. Temperature alone, at 300 K with $k_BT=0.02585$ eV, gives $0.1126\,(6.035+0.126)=0.694$, in agreement with a direct sum over the upper band. For these inputs the lifetime rounds the peak more than room temperature does.

### A regular mesh meets straight contours

Consider a zone integral computed on a mesh $\theta_i=2\pi n_i/N$. For even $N$ it contains whole rows of points on the three lines $E=t$. Each line holds $N$ points, and each M point is shared by two lines, so $3N-3$ distinct points lie on the contour. In a bin of width $w$ they alone contribute

$$\frac{2(3N-3)}{N^2w}.$$

For $N=60$ and $w=0.1$ eV this is 0.983 states/(eV cell), already more than the true mean of 0.718. The complete mesh sum is 1.050, which is 46% too high. The points on the contour stand for a strip one mesh step wide, and away from the M points the outer parts of that strip lie outside the bin. Indeed, by (8) the next row, at $\theta_2=\pi+2\pi/N$, has $|E-t|\approx(2\pi t/N)|\cos\alpha|$. This reaches 0.28 eV for $N=60$. The edge of the strip is half a step from the line and reaches 0.14 eV, while the bin extends only 0.05 eV to each side.

At $N=240$ the step is at most 0.07 eV and the mesh sum is 0.666, now 7% too low. At $N=2400$ the step is at most 0.007 eV and the sum is 0.720, within 0.4%. The error changes sign on the way, so a falling peak height is no proof of convergence. For this band and this kind of mesh, the sum can be relied on only when the bin is several times wider than $2\pi t/N$. For narrower bins the error varies irregularly with $N$.

### How the model compares with real graphene

The hopping and lattice constant are in the usual range for graphene. One neglected one-electron effect is the overlap $s$ between neighbouring orbitals, roughly 0.13. With it the eigenvalue condition is $E^2=(t+sE)^2F$, so $E=\pm t\sqrt F/(1\mp s\sqrt F)$. The saddles move from $\pm2.70$ eV to $t/(1-s)=3.10$ eV and $-t/(1+s)=-2.39$ eV. The derivative of $E$ with respect to $\sqrt F$ at $F=1$ changes from $t$ to $t/(1-s)^2$ in the upper band. Its prefactor therefore falls to $0.1126\times0.87^2=0.085$ states/(eV cell). In the lower band it rises to $0.1126\times1.13^2=0.144$. With overlap alone the logarithm survives, but its strength changes by about a quarter. Hopping $t_3$ between third neighbours is neglected too. At M its three terms add up, with a sign opposite to that of $f$. If $t_3$ has the same sign as $t$ and overlap is left out, the upper saddle therefore moves to $t-3t_3$. A $t_3$ of only 0.1 eV lowers it by 0.3 eV, which is comparable with the 0.4 eV by which overlap raises it. The shifted energies above thus show how sensitive the model is, and they are not predictions for real graphene. The attraction between an excited electron and its hole lies outside any one-electron model. It can shift and reshape the optical peak associated with these saddles, so (5) should not be read as an absorption spectrum.

We now ask whether a gate with a SiO₂ dielectric can bring the Fermi level to the saddle. In the square $|\theta_i|<\pi$, (8) gives $F<1$ where $|\theta_1-\theta_2|>\pi$. These are two triangles of total area $\pi^2$, a quarter of the zone. Filling them with both spins takes 0.5 electrons per cell, or $9.5\times10^{14}$ cm⁻². A SiO₂ gate with relative permittivity 3.9, at a rough breakdown field of 10 MV/cm, induces at most

$$n=\frac{3.9\,\epsilon_0\times10\ \text{MV/cm}}{e}=2.2\times10^{13}\ \text{cm}^{-2}.$$

This is 44 times too small, and in the model it places the Fermi level at 0.47 eV. Overlap leaves the energy a function of $F$ alone. So does hopping between second neighbours, because the sum over the six second neighbours is $F-3$. Both shift the saddle energy and change the prefactor, but for moderate values they leave the straight contour and the density needed unchanged. Hopping between third neighbours is not a function of $F$, so it bends the contour and changes the density needed. Within the nearest-neighbour model and these rough inputs, the singularity lies far outside the range of such a gate. The numerical output below lists the values used here.

## Table of computed values

```
disc: predicted prefactor          0.05016
disc: slope above, below           0.05016, 0.05016
skew band: saddle energy           0.5603 (model units)
skew band: det H, d3E/dx2dy        -2.4731, 0.5944
skew band: predicted prefactor     0.03221
skew band: slope above, below      0.03225, 0.03218
skew band: above-below gap / prefactor 0.0005
degenerate saddle: exponent        -0.2501
Lorentzian mean of ln|e|           -1.15129
ln sqrt(e^2+G^2), e=0.3, G=0.1     -1.15129
graphene hopping t                 2.70 eV
lattice constant, cell area        0.246 nm, 0.05241 nm^2
saddle energy above Dirac point    2.700 eV
curvatures at M                    -0.0817, 0.2451 eV nm^2
masses at M                        -0.933, 0.311 m_e
prefactor C from masses            0.1126 states/(eV cell)
prefactor C from counting          0.1126 states/(eV cell)
prefactor C per area               2.148e+14 /(eV cm^2)
Lambda, Lambda/t                   10.798 eV, 3.999
offset (eV), counted DOS, log formula (states/(eV cell)):
  -0.30   0.3772   0.4034
  -0.10   0.5162   0.5271
  -0.03   0.6588   0.6626
  +0.03   0.6668   0.6626
  +0.10   0.5378   0.5271
  +0.30   0.4284   0.4034
bin width                          0.10 eV
central bin: counted, formula      0.7177, 0.7177 states/(eV cell)
mesh 60x60: bin DOS, part on E=t  1.0500, 0.9833 states/(eV cell)
mesh 240x240: bin DOS, part on E=t  0.6656, 0.2490 states/(eV cell)
mesh 2400x2400: bin DOS, part on E=t  0.7204, 0.0250 states/(eV cell)
lifetime half-width                0.10 eV
broadened peak: mesh, formula      0.5283, 0.5271 states/(eV cell)
temperature, kT                    300 K, 0.02585 eV
thermal constant c                 -0.1256
thermal peak: mesh, formula        0.6935, 0.6935 states/(eV cell)
orbital overlap                    0.13
with overlap: pi* saddle, C        3.103 eV, 0.0852 states/(eV cell)
with overlap: pi saddle, C         -2.389 eV, 0.1438 states/(eV cell)
pi* filling up to the saddle       0.5000 electrons/cell
density needed to reach saddle     9.540e+14 cm^-2
SiO2 permittivity, breakdown field 3.9, 10 MV/cm
largest gate-induced density       2.155e+13 cm^-2
needed / available density         44.3
Fermi level at that gate density   0.472 eV
```
